**Singlet and triplet kernels of the static Tamm-Dancoff Bethe-Salpeter equation, tested on thiophene**

For a closed shell without spin-orbit coupling, the singlet block is D + 2v − W and the triplet block, which occurs three times, is D − W. Here D holds the quasiparticle energy differences, v is the bare electron-hole exchange (ia|jb), and W is the statically screened attraction W(ij|ab). The program differentiates a spin-orbital mean field numerically in a window of six orbitals and asserts that its spectrum is that of one singlet and three triplet blocks. It also asserts the spin functions and signs in an explicit Fock space, the screened integrals against a linear solve, and the self-energy against imaginary-frequency quadrature. Further assertions cover the level ordering, the bounds on the singlet-triplet gap, and the electron-hole cross term of retardation against a small electron-hole-boson model. For thiophene in 6-31G* the output gives S₁ = 6.53 eV, T₁ = 4.01 eV and a gap of 2.52 eV, with S₁ and T₁ built from different leading transitions. It also gives the lowest levels with de-excitation coupling and with diffuse functions, and estimates for spin-orbit coupling and solid surroundings, all of which the main calculation leaves out. For retardation it gives only the electron-hole cross term. The separate electron and hole terms also change with binding, by a larger amount of opposite sign, so the cross term alone gives neither the size nor the sign of the full shift. The lowest singlet has a different symmetry from the S₁ above when de-excitations or diffuse functions are included, and also when v is screened or W is left bare, so differences between the printed S1 values are not shifts of one state.

## Numerical check

```python
"""Spin adaptation of the static Tamm-Dancoff Bethe-Salpeter equation.

Result under test, for a closed shell without spin-orbit coupling:
    singlet block = D + 2 v - W,    triplet block = D - W  (three times)
D : quasiparticle energy differences e_a - e_i (i, j occupied; a, b empty)
v : bare electron-hole exchange (ia|jb)
W : statically screened electron-hole attraction W(ij|ab)
Example: thiophene, G0W0 on Hartree-Fock, core orbitals not correlated.
Internal energies are in hartree; printed energies are in eV or meV.
"""
from functools import reduce
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh, cholesky
from pyscf import gto, scf, ao2mo

EV = const.physical_constants["Hartree energy in eV"][0]
N_CORE = 9                      # sulfur 1s 2s 2p and four carbon 1s
R_SC, R_CC_DOUBLE, R_CC_SINGLE, R_CH = 1.71, 1.37, 1.42, 1.08   # angstrom
ANGLE_CSC = 92.0                # degrees


def thiophene_atoms():
    half = np.radians(ANGLE_CSC / 2)
    sulfur = np.zeros(3)
    c2 = R_SC * np.array([np.sin(half), np.cos(half), 0.0])
    x3 = R_CC_SINGLE / 2
    c3 = np.array([x3, c2[1] + np.sqrt(R_CC_DOUBLE**2 - (c2[0] - x3)**2), 0.0])
    mirror = np.array([-1.0, 1.0, 1.0])

    def hydrogen(center, first, second):
        u = (first - center) / np.linalg.norm(first - center)
        u = u + (second - center) / np.linalg.norm(second - center)
        return center - R_CH * u / np.linalg.norm(u)

    h2 = hydrogen(c2, sulfur, c3)
    h3 = hydrogen(c3, c2, c3 * mirror)
    atoms = [("S", sulfur)]
    for symbol, place in (("C", c2), ("C", c3), ("H", h2), ("H", h3)):
        atoms += [(symbol, place), (symbol, place * mirror)]
    return [(symbol, tuple(place)) for symbol, place in atoms]


def self_energy(r, p, x):
    """Correlation self-energy of orbital p at energy x, and its slope."""
    side = np.where(np.arange(r.n) < r.no, 1.0, -1.0)
    denominator = x - r.e[None, :] + side[None, :] * r.omega[:, None]
    weight = r.w[:, p, :]**2
    return np.sum(weight / denominator), -np.sum(weight / denominator**2)


def solve_molecule(basis):
    r = SimpleNamespace()
    r.mol = gto.M(atom=thiophene_atoms(), basis=basis, verbose=0)
    mf = scf.RHF(r.mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    r.eri = mf._eri
    r.C, r.e = mf.mo_coeff[:, N_CORE:], mf.mo_energy[N_CORE:]
    r.no = no = r.mol.nelectron // 2 - N_CORE
    r.n = n = len(r.e)
    r.nv = nv = n - no
    r.N = N = no * nv
    Co, Cv = r.C[:, :no], r.C[:, no:]
    r.ov_pair = ao2mo.general(r.eri, (Co, Cv, r.C, r.C),
                              compact=False).reshape(N, n, n)
    r.v = r.ov_pair[:, :no, no:].reshape(N, N)
    r.v = (r.v + r.v.T) / 2
    r.D0 = (r.e[None, no:] - r.e[:no, None]).ravel()
    # charge modes of the random-phase approximation and their couplings
    root = np.sqrt(r.D0)
    squares, Z = eigh(np.diag(r.D0**2) + 4 * root[:, None] * r.v * root)
    r.omega = np.sqrt(squares)
    modes = root[:, None] * Z / np.sqrt(r.omega)
    r.w = np.sqrt(2) * (modes.T @ r.ov_pair.reshape(N, -1)).reshape(N, n, n)
    # quasiparticle energies near the gap; mean shift of each side elsewhere
    reach = r.omega[0] / 2
    near = (r.e > r.e[no - 1] - reach) & (r.e < r.e[no] + reach)
    r.qp = r.e.copy()
    for p in np.flatnonzero(near):
        x = r.e[p]
        for _ in range(30):
            s, slope = self_energy(r, p, x)
            step = (r.e[p] + s - x) / (1 - slope)
            x += step
            if abs(step) < 1e-11:
                break
        assert abs(r.e[p] + self_energy(r, p, x)[0] - x) < 1e-8
        r.qp[p] = x
    for side in (np.arange(n) < no, np.arange(n) >= no):
        r.qp[side & ~near] += np.mean((r.qp - r.e)[side & near])
    r.n_solved = int(near.sum())
    r.gap = r.qp[no:].min() - r.qp[:no].max()
    # Bethe-Salpeter blocks
    r.D = (r.qp[None, no:] - r.qp[:no, None]).ravel()
    bare = ao2mo.general(r.eri, (Co, Co, Cv, Cv), compact=False)
    woo = r.w[:, :no, :no].reshape(N, -1)
    wvv = r.w[:, no:, no:].reshape(N, -1)
    screened = bare - (woo * (2 / r.omega)[:, None]).T @ wvv

    def as_matrix(t):
        return t.reshape(no, no, nv, nv).transpose(0, 2, 1, 3).reshape(N, N)

    r.bare, r.W = as_matrix(bare), as_matrix(screened)
    r.AT = np.diag(r.D) - r.W
    r.AS = r.AT + 2 * r.v
    r.ES, r.XS = eigh(r.AS)
    r.ET, r.XT = eigh(r.AT)
    return r


r = solve_molecule("6-31G*")
no, nv, n, N = r.no, r.nv, r.n, r.N

# --- static W: mode sum against a linear solve for the induced charge -------
win = np.arange(no - 3, no + 3)             # three occupied, three empty
V6 = ao2mo.full(r.eri, r.C[:, win], compact=False).reshape(6, 6, 6, 6)
w6 = r.w[:, win][:, :, win].reshape(N, 36)
W6 = V6 - 2 * (w6.T @ (w6 / r.omega[:, None])).reshape(6, 6, 6, 6)
source = r.ov_pair[:, win][:, :, win].reshape(N, 36)
induced = np.linalg.solve(np.diag(r.D0) + 4 * r.v, source)
W6_linear = V6 - 4 * (source.T @ induced).reshape(6, 6, 6, 6)
assert np.allclose(W6, W6_linear, atol=1e-8)

# --- self-energy: mode sum against imaginary-frequency quadrature -----------
homo = no - 1
middle = (r.e[no - 1] + r.e[no]) / 2
nodes, weights = np.polynomial.legendre.leggauss(24)
quadrature = 0.0
for t, weight in zip(nodes, weights):
    freq, jacobian = (1 + t) / (1 - t), 2 / (1 - t)**2
    inverse_response = (r.D0**2 + freq**2) / (4 * r.D0)
    b = r.ov_pair[:, homo, :]
    y = np.linalg.solve(np.diag(inverse_response) + r.v, b)
    Wc = -np.sum(b * y, axis=0)
    x = middle - r.e
    quadrature -= weight * jacobian / np.pi * np.sum(Wc * x / (x**2 + freq**2))
assert abs(quadrature - self_energy(r, homo, middle)[0]) < 1e-6


# --- kernel from its definition: derivative of the spin-orbital mean field --
def mean_field(gamma):
    """Hartree plus statically screened exchange; gamma[p, spin, q, spin]."""
    hartree = np.einsum("pqrs,rs->pq", V6, np.einsum("rksk->rs", gamma))
    field = -np.einsum("prsq,rcsd->pcqd", W6, gamma)
    for spin in range(2):
        field[:, spin, :, spin] += hartree
    return field


closed_shell = np.zeros((6, 2, 6, 2))
for i in range(3):
    for spin in range(2):
        closed_shell[i, spin, i, spin] = 1.0
moves = [(i, s, a, t) for i in range(3) for a in range(3, 6)
         for s in range(2) for t in range(2)]
H_spin = np.zeros((36, 36))
h_step = 0.05
for col, (j, s, b, t) in enumerate(moves):
    change = np.zeros_like(closed_shell)
    change[b, t, j, s] = h_step
    slope = (mean_field(closed_shell + change)
             - mean_field(closed_shell - change)) / (2 * h_step)
    for row, (i, s2, a, t2) in enumerate(moves):
        H_spin[row, col] = slope[a, t2, i, s2]
    H_spin[col, col] += r.qp[win[b]] - r.qp[win[j]]
assert np.allclose(H_spin, H_spin.T, atol=1e-9)
sub = np.array([i * nv + a for i in range(no - 3, no) for a in range(3)])
S_window = eigvalsh(r.AS[np.ix_(sub, sub)])
T_window = eigvalsh(r.AT[np.ix_(sub, sub)])
adapted = np.sort(np.concatenate([S_window, np.repeat(T_window, 3)]))
spin_error = np.max(np.abs(eigvalsh(H_spin) - adapted))
assert spin_error < 1e-8

# --- spin functions and signs in the full Fock space, unscreened limit ------
V4 = V6[1:5, 1:5, 1:5, 1:5]
lower, parity = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
c = [reduce(np.kron, [parity] * k + [lower] + [np.eye(2)] * (7 - k))
     for k in range(8)]                     # index 2*orbital + spin
E = np.array([[c[2*p].T @ c[2*q] + c[2*p+1].T @ c[2*q+1]
               for q in range(4)] for p in range(4)])
h1 = np.random.default_rng(5).normal(size=(4, 4))
h1 = (h1 + h1.T) / 2
one_body = h1 - 0.5 * np.einsum("pqqs->ps", V4)
H = np.tensordot(one_body, E, axes=2)
for p in range(4):
    for q in range(4):
        H += 0.5 * E[p, q] @ np.tensordot(V4[p, q], E, axes=2)
raising = sum(c[2*p].T @ c[2*p+1] for p in range(4))
Sz = 0.5 * sum(c[2*p].T @ c[2*p] - c[2*p+1].T @ c[2*p+1] for p in range(4))
S_squared = raising.T @ raising + Sz @ (Sz + np.eye(256))
reference = np.zeros(256)
reference[0] = 1.0
for k in range(4):
    reference = c[k].T @ reference
E_reference = reference @ H @ reference
fock = h1 + sum(2 * V4[:, :, k, k] - V4[:, k, k, :] for k in range(2))
pairs4 = [(i, a) for i in range(2) for a in (2, 3)]


def excite(kind, i, a):
    up = c[2*a].T @ (c[2*i] @ reference)
    down = c[2*a+1].T @ (c[2*i+1] @ reference)
    if kind == "singlet":
        return (up + down) / np.sqrt(2)
    if kind == "triplet 0":
        return (up - down) / np.sqrt(2)
    if kind == "triplet +":
        return c[2*a].T @ (c[2*i+1] @ reference)
    return c[2*a+1].T @ (c[2*i] @ reference)


for kind in ("singlet", "triplet 0", "triplet +", "triplet -"):
    states = np.array([excite(kind, i, a) for i, a in pairs4]).T
    factor, s2 = (2, 0) if kind == "singlet" else (0, 2)
    assert np.allclose(S_squared @ states, s2 * states, atol=1e-12)
    expected = np.array([[(i == j) * fock[a, b] - (a == b) * fock[i, j]
                          + factor * V4[i, a, j, b] - V4[i, j, a, b]
                          for j, b in pairs4] for i, a in pairs4])
    found = states.T @ H @ states - E_reference * np.eye(4)
    assert np.allclose(found, expected, atol=1e-9)

# --- ordering of levels and bounds on the singlet-triplet gap ---------------
v_lowest = eigvalsh(r.v)[0]
assert v_lowest > -1e-9
assert np.all(r.ES >= r.ET - 1e-9)
S1, T1 = r.ES[0], r.ET[0]
xs, xt = r.XS[:, 0], r.XT[:, 0]
lower_bound, upper_bound = 2 * xs @ r.v @ xs, 2 * xt @ r.v @ xt
assert lower_bound - 1e-9 <= S1 - T1 <= upper_bound + 1e-9

# --- wrong or missing screening ---------------------------------------------
W_ov = r.v - 4 * r.v @ np.linalg.solve(np.diag(r.D0) + 4 * r.v, r.v)
W_ov = (W_ov + W_ov.T) / 2
S1_screened_exchange = eigvalsh(r.AT + 2 * W_ov, subset_by_index=[0, 0])[0]
T1_bare = eigvalsh(np.diag(r.D) - r.bare, subset_by_index=[0, 0])[0]
S1_bare = eigvalsh(np.diag(r.D) - r.bare + 2 * r.v, subset_by_index=[0, 0])[0]

# --- neglected: coupling to de-excitations ----------------------------------
crossed = W_ov.reshape(no, nv, no, nv).transpose(0, 3, 2, 1).reshape(N, N)


def full_lowest(A, B):
    L = cholesky(A - B, lower=True)
    square = eigvalsh(L.T @ (A + B) @ L, subset_by_index=[0, 0])[0]
    assert square > 0
    return np.sqrt(square)


S1_full = full_lowest(r.AS, 2 * r.v - crossed)
T1_full = full_lowest(r.AT, -crossed)
assert S1_full <= S1 + 1e-9 and T1_full <= T1 + 1e-9


# --- neglected: retardation of the screened attraction ----------------------
def quantum_exchange(X, energy, woo, wvv, omega, differences):
    """Energy from one charge quantum passed between electron and hole."""
    product = (X @ wvv) * (woo @ X)
    return 2 * np.sum(product / (omega[:, None, None] + differences - energy))


def retardation_shift(vector, energy):
    X = vector.reshape(no, nv)
    args = (r.w[:, :no, :no], r.w[:, no:, no:], r.omega)
    moving = quantum_exchange(X, energy, *args, r.D.reshape(no, nv))
    return moving - quantum_exchange(X, 0.0, *args, 0.0)


shift_S, shift_T = retardation_shift(xs, S1), retardation_shift(xt, T1)

# Check on a small electron-hole-boson Hamiltonian, diagonalized directly.
strength = np.abs(r.w[:, no - 1, no - 1] * r.w[:, no, no])
chosen = np.argsort(strength)[-30:]
woo2 = r.w[chosen][:, no-2:no, no-2:no]
wvv2 = r.w[chosen][:, no:no+2, no:no+2]
om2 = r.omega[chosen]
sub4 = np.array([i * nv + a for i in (no - 2, no - 1) for a in (0, 1)])
A4, D4 = r.AT[np.ix_(sub4, sub4)], r.D[sub4]
small = 0.003


def boson_model_lowest(hole_sign):
    coupling = np.array([np.kron(np.eye(2), wvv2[m])
                         + hole_sign * np.kron(woo2[m], np.eye(2))
                         for m in range(30)]).reshape(120, 4)
    upper = (om2[:, None] + D4[None, :]).ravel()
    model = np.block([[A4, small * coupling.T],
                      [small * coupling, np.diag(upper)]])
    return eigvalsh(model)[0]


e4, x4 = eigh(A4)
predicted = quantum_exchange(x4[:, 0].reshape(2, 2), e4[0], woo2, wvv2, om2,
                             D4.reshape(2, 2))
measured = (boson_model_lowest(-1) - boson_model_lowest(1)) / (2 * small**2)
assert abs(measured - predicted) < 2e-3 * abs(predicted)


# --- neglected: spin-orbit coupling -----------------------------------------
def orbit_integrals(mol):
    """Matrix of sum_A Z_A L/r_A^3 without its factor i."""
    total = 0.0
    for k in range(mol.natm):
        with mol.with_rinv_origin(mol.atom_coord(k)):
            total = total + mol.atom_charge(k) * mol.intor("int1e_prinvxp")
    return total


exponent = 0.8
p_atom = gto.M(atom="H 0 0 0", basis={"H": [[1, [exponent, 1.0]]]}, spin=1,
               verbose=0)
inverse_cube = (1 / (4 * exponent)) / (3 * np.sqrt(np.pi)
                                       / (8 * (2 * exponent)**2.5))
assert abs(np.max(np.abs(orbit_integrals(p_atom))) - inverse_cube) < 1e-6
Co = r.C[:, :no]
orbit = np.array([Co.T @ part @ Co for part in orbit_integrals(r.mol)])
spin_orbit = const.fine_structure**2 / 4 * np.max(np.abs(orbit))

# --- neglected: solid surroundings, diffuse functions, temperature ----------
eps_solid, radius_nm, temperature = 3.0, 0.35, 300.0
born_pair = (1 - 1 / eps_solid) * const.e / (
    4 * np.pi * const.epsilon_0 * radius_nm * 1e-9)       # eV, both charges
thermal = const.k * temperature / const.e                 # eV
big = solve_molecule("6-31+G*")


# --- printed results --------------------------------------------------------
def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


def leading(vector):
    k = int(np.argmax(vector**2))
    i, a = divmod(k, nv)
    return k, f"HOMO-{no - 1 - i} -> LUMO+{a}", vector[k]**2


print("Thiophene, G0W0 on Hartree-Fock + static BSE, 6-31G*")
print(f"bonds S-C, C=C, C-C, C-H: {R_SC/10:.3f}, {R_CC_DOUBLE/10:.3f}, "
      f"{R_CC_SINGLE/10:.3f}, {R_CH/10:.3f} nm; angle C-S-C {ANGLE_CSC:.0f} deg")
print(f"correlated occupied, empty orbitals, transitions: {no}, {nv}, {N}")
print(f"orbitals with their own quasiparticle solution: {r.n_solved}")
show("Hartree-Fock gap", (r.e[no] - r.e[no - 1]) * EV)
show("quasiparticle gap", r.gap * EV)
show("lowest charge mode", r.omega[0] * EV)
k, name, share = leading(xt)
print(f"leading transition of T1: {name}, weight {share:.3f}")
show("  its quasiparticle difference D", r.D[k] * EV)
show("  its bare attraction (ii|aa)", r.bare[k, k] * EV)
show("  its screened attraction W", r.W[k, k] * EV)
show("  its exchange v = (ia|ia)", r.v[k, k] * EV)
show("  diagonal singlet element D+2v-W", r.AS[k, k] * EV)
show("  diagonal triplet element D-W", r.AT[k, k] * EV)
_, name, share = leading(xs)
print(f"leading transition of S1: {name}, weight {share:.3f}")
show("absolute overlap of S1 and T1 vectors", abs(xs @ xt), "(no unit)")
show("S1 energy", S1 * EV)
show("T1 energy", T1 * EV)
show("singlet-triplet gap", (S1 - T1) * EV)
show("lower bound 2<S1|v|S1>", lower_bound * EV)
show("upper bound 2<T1|v|T1>", upper_bound * EV)
show("S1 binding energy", (r.gap - S1) * EV)
show("T1 binding energy", (r.gap - T1) * EV)
print(f"largest four-spin spectrum error: {spin_error * EV:.1e} eV")
print(f"smallest eigenvalue of v: {v_lowest * EV:.1e} eV")
show("S1 if v is wrongly screened", S1_screened_exchange * EV)
show("S1 if W is left bare", S1_bare * EV)
show("T1 if W is left bare", T1_bare * EV)
show("S1 with de-excitations", S1_full * EV)
show("T1 with de-excitations", T1_full * EV)
show("gap with de-excitations", (S1_full - T1_full) * EV)
show("electron-hole cross term of retardation, S1", shift_S * EV)
show("electron-hole cross term of retardation, T1", shift_T * EV)
show("largest occupied-valence spin-orbit element", spin_orbit * EV * 1e3, "meV")
show("S1 in 6-31+G*", big.ES[0] * EV)
show("T1 in 6-31+G*", big.ET[0] * EV)
show("quasiparticle gap in 6-31+G*", big.gap * EV)
print(f"solid model: permittivity {eps_solid:.1f}, radius {radius_nm:.2f} nm")
show("Born reduction of transport gap in solid", born_pair)
show(f"thermal energy at {temperature:.0f} K", thermal * 1e3, "meV", 1)
show("singlet-triplet gap over thermal energy", (S1 - T1) * EV / thermal,
     "(no unit)", 1)
print("done: every assertion held")
```

Running it gives:

```
Thiophene, G0W0 on Hartree-Fock + static BSE, 6-31G*
bonds S-C, C=C, C-C, C-H: 0.171, 0.137, 0.142, 0.108 nm; angle C-S-C 92 deg
correlated occupied, empty orbitals, transitions: 13, 60, 780
orbitals with their own quasiparticle solution: 15
Hartree-Fock gap: 12.371 eV
quasiparticle gap: 11.454 eV
lowest charge mode: 14.161 eV
leading transition of T1: HOMO-0 -> LUMO+0, weight 0.954
  its quasiparticle difference D: 11.454 eV
  its bare attraction (ii|aa): 8.298 eV
  its screened attraction W: 7.171 eV
  its exchange v = (ia|ia): 1.822 eV
  diagonal singlet element D+2v-W: 7.926 eV
  diagonal triplet element D-W: 4.283 eV
leading transition of S1: HOMO-1 -> LUMO+0, weight 0.821
absolute overlap of S1 and T1 vectors: 0.000 (no unit)
S1 energy: 6.532 eV
T1 energy: 4.009 eV
singlet-triplet gap: 2.523 eV
lower bound 2<S1|v|S1>: 0.785 eV
upper bound 2<T1|v|T1>: 4.689 eV
S1 binding energy: 4.921 eV
T1 binding energy: 7.444 eV
largest four-spin spectrum error: 1.7e-14 eV
smallest eigenvalue of v: 2.8e-10 eV
S1 if v is wrongly screened: 5.735 eV
S1 if W is left bare: 5.355 eV
T1 if W is left bare: 2.098 eV
S1 with de-excitations: 6.317 eV
T1 with de-excitations: 3.738 eV
gap with de-excitations: 2.578 eV
electron-hole cross term of retardation, S1: -0.084 eV
electron-hole cross term of retardation, T1: -0.331 eV
largest occupied-valence spin-orbit element: 16.530 meV
S1 in 6-31+G*: 6.568 eV
T1 in 6-31+G*: 4.326 eV
quasiparticle gap in 6-31+G*: 10.667 eV
solid model: permittivity 3.0, radius 0.35 nm
Born reduction of transport gap in solid: 2.743 eV
thermal energy at 300 K: 25.9 meV
singlet-triplet gap over thermal energy: 97.6 (no unit)
done: every assertion held
```
